# Screened Dipole Voltage of a Donor Sheet beside a Metal in Silicon: a program that tests the result

```python
"""
Result under test: a sheet of N ionized donors per area at distance d from
a metal, in a semiconductor of relative permittivity eps_r, raises the
laterally averaged potential beyond the sheet by V = e N d / (eps0 eps_r).
The metal is an ideal conductor at z = 0 and holds all the countercharge.
Independent roads: a sum over point donors with their image charges, and a
finite-difference solution of Poisson's equation for a spread-out layer.
"""
import numpy as np
from scipy.constants import e, epsilon_0
from scipy.linalg import solve_banded

density_cm2 = 1e14
density = density_cm2 * 1e4          # m^-2
distance = 0.3e-9                    # m
eps_r = 11.7                         # bulk static value for silicon
eps = eps_r * epsilon_0

sheet_charge = e * density           # C/m^2
field = sheet_charge / eps           # V/m
voltage = field * distance           # V
unscreened = sheet_charge * distance / epsilon_0

# Point donors on a square lattice, each with an opposite image charge.
spacing = density ** -0.5
sites = 300
index = np.arange(-sites, sites + 1)
ix, iy = np.meshgrid(index, index)
inside = ix**2 + iy**2 <= sites**2
site_x = ix[inside] * spacing
site_y = iy[inside] * spacing
# radius of the disc whose area equals that of the summed lattice cells
radius = np.sqrt(site_x.size / np.pi) * spacing


def point_charge_potential(x, y, z):
    """Potential in V; donors outside the disc are treated as uniform."""
    rho2 = (x - site_x)**2 + (y - site_y)**2
    pair = (1 / np.sqrt(rho2 + (z - distance)**2)
            - 1 / np.sqrt(rho2 + (z + distance)**2))
    near = e / (4 * np.pi * eps) * pair.sum()
    far = sheet_charge / (2 * eps) * (np.hypot(radius, z + distance)
                                      - np.hypot(radius, z - distance))
    return near + far


def lateral_average(z, points=12):
    """Average over one lattice cell on a uniform midpoint grid."""
    grid = (np.arange(points) + 0.5) / points * spacing
    return np.mean([point_charge_potential(x, y, z)
                    for x in grid for y in grid])


z_below, z_above, z_far = 0.15e-9, 0.6e-9, 2.0e-9
average_below = lateral_average(z_below)
average_above = lateral_average(z_above)
far_over_donor = point_charge_potential(0.0, 0.0, z_far)
far_between = point_charge_potential(spacing / 2, spacing / 2, z_far)
sheet_between = point_charge_potential(spacing / 2, spacing / 2, distance)

# Tolerance 0.1 %: lattice-edge and sampling errors are smaller than this.
assert abs(average_below / (field * z_below) - 1) < 1e-3
assert abs(average_above / voltage - 1) < 1e-3
assert abs(far_over_donor / voltage - 1) < 1e-3
assert abs(far_between / voltage - 1) < 1e-3
# Near the sheet the local potential must differ clearly from the average.
assert sheet_between < 0.9 * voltage

# Spread-out layer: density proportional to z up to the layer edge.
step = 1e-12                         # m
nodes = 1000
edge_node = 450
node = np.arange(1, nodes + 1)
z = node * step
edge = edge_node * step
donors = np.where(node <= edge_node, 2 * density * z / edge**2, 0.0)
donors[edge_node - 1] *= 0.5         # mean value at the jump
mean_depth = np.sum(z * donors) / np.sum(donors)

bands = np.zeros((3, nodes))
bands[0, 1:] = -1
bands[1, :] = 2
bands[1, -1] = 1                     # zero field at the far end
bands[2, :-1] = -1
source = step**2 * e * donors / eps
profile = solve_banded((1, 1), bands, source)
spread_voltage = profile[-1]

# Tolerance 0.01 %: the grid error is of second order in the step.
assert abs(mean_depth / distance - 1) < 1e-4
assert abs(spread_voltage / voltage - 1) < 1e-4
assert abs(profile[edge_node + 50] / spread_voltage - 1) < 1e-6
assert round(voltage, 2) == 0.46

print(f"Donor sheet density: {density_cm2:.1e} cm^-2")
print(f"Donor sheet density in SI: {density:.1e} m^-2")
print(f"Distance from metal: {distance*1e9:.2f} nm")
print(f"Relative permittivity of silicon: {eps_r:.1f}")
print(f"Elementary charge: {e:.4e} C")
print(f"Vacuum permittivity: {epsilon_0:.4e} F/m")
print(f"Sheet charge: {sheet_charge:.4f} C/m^2")
print(f"Field between metal and sheet: {field:.4e} V/m")
print(f"Same field: {field*1e-9:.3f} V/nm")
print(f"Screened dipole voltage: {voltage:.4f} V")
print(f"Electron energy step beyond the sheet: {-voltage:.2f} eV")
print(f"Voltage without dielectric screening: {unscreened:.2f} V")
print(f"Donor spacing N^(-1/2): {spacing*1e9:.2f} nm")
print("Point donors with images, square array:")
print(f"  average at z = {z_below*1e9:.2f} nm: {average_below:.4f} V")
print(f"  formula E z at that depth: {field*z_below:.4f} V")
print(f"  average at z = {z_above*1e9:.2f} nm: {average_above:.4f} V")
print(f"  over a donor, z = {z_far*1e9:.1f} nm: {far_over_donor:.4f} V")
print(f"  between donors, z = {z_far*1e9:.1f} nm: {far_between:.4f} V")
print(f"  between donors, z = {distance*1e9:.1f} nm: {sheet_between:.4f} V")
print("Spread layer, density growing linearly with z:")
print(f"  outer edge: {edge*1e9:.2f} nm")
print(f"  mean depth: {mean_depth*1e9:.4f} nm")
print(f"  voltage from Poisson's equation: {spread_voltage:.4f} V")
print("all good")
```

Printed output:

```
Donor sheet density: 1.0e+14 cm^-2
Donor sheet density in SI: 1.0e+18 m^-2
Distance from metal: 0.30 nm
Relative permittivity of silicon: 11.7
Elementary charge: 1.6022e-19 C
Vacuum permittivity: 8.8542e-12 F/m
Sheet charge: 0.1602 C/m^2
Field between metal and sheet: 1.5466e+09 V/m
Same field: 1.547 V/nm
Screened dipole voltage: 0.4640 V
Electron energy step beyond the sheet: -0.46 eV
Voltage without dielectric screening: 5.43 V
Donor spacing N^(-1/2): 1.00 nm
Point donors with images, square array:
  average at z = 0.15 nm: 0.2320 V
  formula E z at that depth: 0.2320 V
  average at z = 0.60 nm: 0.4640 V
  over a donor, z = 2.0 nm: 0.4640 V
  between donors, z = 2.0 nm: 0.4640 V
  between donors, z = 0.3 nm: 0.2748 V
Spread layer, density growing linearly with z:
  outer edge: 0.45 nm
  mean depth: 0.3000 nm
  voltage from Poisson's equation: 0.4640 V
all good
```
